A Mean Absolute Error Is Not a 95 Percent Error Bar

A gate insulator must hold back the electrons of the silicon beneath it. Suppose a calculation puts the barrier at 1.50 eV, the design needs at least 1.00 eV, and the method's benchmark reports a mean absolute error of 0.25 eV. If that figure is read as a 95 percent error bar, the barrier lies between 1.25 and 1.75 eV and the design looks safe. For Gaussian errors with zero mean, the same benchmark implies a chance of about 5.5 percent that the barrier is too low. The misreading puts that chance near 0.004 percent, too small by a factor of about 1250.

**The counter-example**

The material is HfO2 on silicon, and the barrier is the conduction-band offset: the height of the oxide's conduction-band edge above that of silicon. The numbers are round assumptions of roughly typical size, not the output of a particular calculation. The benchmark contains 20 systems.

Define the error of a prediction as

e = predicted value − true value.

A positive error means that the method predicts too high a barrier. The mean absolute error, MAE, is the average of |e|. Three assumptions are made for now. The errors are Gaussian with mean zero and standard deviation s. The error for the new material is a fresh draw from the distribution that the benchmark sampled. The quoted MAE equals the mean of |e| over that whole distribution, so the scatter due to having 20 systems is set aside until later.

The first task is to find s from the MAE. The probability density of the error is

p(e) = exp(−e²/2s²) / (s√(2π)).

It is even in e, so the two signs contribute equally to the mean of |e|:

MAE = 2 ∫₀^∞ e p(e) de.

Substitute w = e²/2s², for which e de = s² dw:

MAE = [2s²/(s√(2π))] ∫₀^∞ exp(−w) dw = 2s/√(2π) = s√(2/π).

The last integral equals 1, and √(2/π) = 0.798. The MAE is therefore smaller than the standard deviation, and

s = 0.25 eV / 0.798 = 0.313 eV.

A Gaussian variable lies within 1.96 standard deviations of its mean with probability 95 percent. The half-width of the 95 percent interval is thus

1.96 × 0.313 eV = 0.614 eV (614 meV),

and the interval runs from 0.886 to 2.114 eV. Its lower end is below the requirement of 1.00 eV, whereas the lower end of the ±MAE interval was above it.

The chance of missing the requirement follows from the same distribution. Since true value = predicted value − e, the true offset is below 1.00 eV when

e > 1.50 eV − 1.00 eV = 0.50 eV.

This margin is 0.50/0.313 = 1.60 standard deviations, and the upper tail of a Gaussian beyond that point contains 5.5 percent.

Someone who takes 0.25 eV for the 95 percent half-width has implicitly set the standard deviation to

0.25 eV / 1.96 = 0.128 eV.

The same margin then looks like 0.50/0.1276 = 3.92 standard deviations, with a tail of 0.0044 percent. The standard deviation is wrong by a factor of about 2.5, but the tail probability is wrong by a factor of about 1250, because a Gaussian tail falls roughly as the exponential of minus half the squared distance. That exponential alone accounts for a factor of about 600; the slower factor in front of it, roughly one over the distance, supplies about another two.

**The correct statement**

Let the errors be Gaussian with mean zero, and let the new error come from the same distribution. Then the interval

predicted value ± MAE

covers the true value with probability erf(1/√π) = 57.5 percent, whatever the size of s. To reach a coverage P, the half-width must be

h = k MAE, with k = √π erfinv(P),

where erfinv is the inverse of the error function erf. For P = 95 percent, k = 2.46.

**Proof**

The interval ±h covers the truth when |e| < h. By the symmetry of the density, this has the probability

C(h) = 2 ∫₀^h p(e) de.

Put e = s√2 y, so that de = s√2 dy and e²/2s² = y²:

C(h) = [2s√2/(s√(2π))] ∫₀^(h/(s√2)) exp(−y²) dy
= (2/√π) ∫₀^(h/(s√2)) exp(−y²) dy
= erf(h/(s√2)).

The last line is the definition of the error function. Now insert h = k MAE = k s√(2/π):

h/(s√2) = k √(2/π)/√2 = k/√π.

The standard deviation has cancelled, which is why one factor serves every zero-mean Gaussian benchmark, in any unit. Hence

C(k MAE) = erf(k/√π).

Setting k = 1 gives the coverage of ±MAE. Setting the coverage equal to P and inverting gives k/√π = erfinv(P), which is the stated factor. ∎

As a direct trial, one million Gaussian errors were drawn and their MAE was computed from the same sample. The interval ±MAE contained 57.5 percent of them, and the interval widened by the factor k contained 95.0 percent.

The coverage of ±MAE is somewhat above one half for a simple reason. The half-width that covers 50 percent of cases is the median of |e|, which is 0.674 s. The mean of |e| is 0.798 s. It is larger because the values of |e| above the median lie, on average, farther from it than the values below, which cannot go under zero. An MAE is thus close to a "coin-toss" error bar: about four predictions in ten fall outside it.

If the root-mean-square error is reported as well, it gives a shorter route. For zero-mean Gaussian errors the mean of e² is s², so the root-mean-square error is s itself, and the 95 percent half-width is 1.96 times that value.

**What "95 percent" refers to**

The coverage is a frequency over many predictions. Using it for one prediction, as in the chance of 5.5 percent above, requires one more assumption: that the distribution of errors does not depend on the predicted value. Then, once 1.50 eV has been predicted, the true value is distributed as 1.50 eV − e. If the method tends to err upward whenever it predicts a high barrier, the statement about this particular barrier changes even though the overall coverage remains 95 percent.

Under these assumptions the result can be turned into an acceptance rule. For the lower end of the 95 percent interval to meet the requirement, the prediction would have to be at least

1.00 eV + 0.614 eV = 1.61 eV.

The remaining risk of a barrier that is too low would be 2.5 percent, not 5 percent, since half of the excluded cases lie on the harmless side.

**Other error shapes**

The cancellation of s does not need a Gaussian. For any family of error distributions that differ in scale alone, the ratio of half-width to MAE is a fixed number. Its value depends on the shape.

Consider first Laplace errors, which have a sharper peak and heavier tails:

p(e) = exp(−|e|/a)/(2a).

Their mean absolute value is

MAE = (1/a) ∫₀^∞ e exp(−e/a) de = (1/a) a² = a,

and their coverage is

C(h) = (1/a) ∫₀^h exp(−e/a) de = 1 − exp(−h/a).

With h = MAE = a this gives 1 − exp(−1) = 63.2 percent. For 95 percent, exp(−h/a) must equal 1/20, so h = a ln 20 = 3.00 MAE. The bar ±MAE covers more cases than in the Gaussian family, yet the 95 percent bar is wider. The peak helps the first figure and the tails enlarge the second.

For a shape without tails, let the errors be uniform between −a and a. Then

MAE = (1/a) ∫₀^a e de = a/2, and C(h) = h/a for h ≤ a.

The MAE covers 50 percent, and 95 percent needs h = 0.95 a = 1.90 MAE.

In the example, keeping the MAE at 0.25 eV and changing the shape to Laplace widens the 95 percent half-width from 0.614 to 0.749 eV. The chance of missing the requirement becomes

½ exp(−0.50/0.25) = 6.8 percent,

where the factor ½ selects the errors of positive sign. The MAE by itself cannot tell these cases apart; more information is needed, ideally the list of individual errors. With 20 systems even that list says little about the far tail, since 5 percent of 20 is a single system.

**A bias hidden in the MAE**

Now let the errors be Gaussian about a mean b > 0, so that the method predicts too high a barrier on average. The mean of |e| is the mean of e with the negative part reversed in sign:

MAE = b − 2 ∫₋∞^0 e p(e) de.

Write e = b + s t, where t has the standard normal density g(t) = exp(−t²/2)/√(2π). The integral becomes

∫₋∞^(−b/s) (b + s t) g(t) dt = b G(−b/s) − s g(b/s),

where G is the cumulative probability of g. The second term follows from t g(t) = −dg/dt, and g is even. Therefore

MAE = b[1 − 2G(−b/s)] + 2s g(b/s)
= b erf(b/(s√2)) + s√(2/π) exp(−b²/2s²).

The last step uses the fact that 1 − 2G(−x) is the probability of lying within ±x, which is erf(x/√2). For b = 0 the earlier result returns.

Take b = 0.15 eV and hold the MAE at 0.25 eV. Solving the equation numerically gives s = 0.273 eV. The symmetric 95 percent half-width about the uncorrected prediction is 0.607 eV, almost the same as before. The risk is not the same. The barrier is too low when e > 0.50 eV, which is now

(0.50 − 0.15)/0.273 = 1.28

standard deviations above the mean error, and the tail contains 10.0 percent. The bias has moved probability to the harmful side while hardly changing the width.

A known bias should be subtracted first. The centre moves to 1.50 − 0.15 = 1.35 eV, and the scatter that remains gives a half-width of 1.96 × 0.273 = 0.535 eV. The interval is narrower and correctly placed.

In the limit b ≫ s nearly all errors are positive and crowd around b. The MAE tends to b, and so does the symmetric 95 percent half-width, so their ratio tends to 1. The coverage of ±MAE tends to one half, since half of the errors lie below b. A factor of 2.46 would then be far too generous, and the sensible remedy is again to remove the bias.

**A benchmark of finite size**

An MAE from n systems is itself uncertain. Let the benchmark errors be independent zero-mean Gaussians, and write the sample MAE as M s. The mean of M is μ = √(2/π). For one system the mean of e²/s² is 1, so the variance of |e|/s is 1 − 2/π, and the variance of M is

v = (1 − 2/π)/n.

Dividing by μ² = 2/π gives the squared relative scatter of the MAE:

r² = v/μ² = (π/2 − 1)/n.

For n = 20, r = 16.9 percent.

For a given M, the bar k M s covers a new error with probability F(kM), where F(x) = erf(x/√2). Its derivatives are F′(x) = 2g(x) and F″(x) = −2x g(x). Expand F(kM) to second order about M = μ and average over benchmarks. The first-order term vanishes, since M − μ averages to zero:

coverage ≈ F(kμ) + ½ F″(kμ) k² v.

With k = 2.46, kμ = z = 1.96 and k²v = z²r². Hence

coverage ≈ 95 percent − z³ g(z) r².

The correction is negative because F bends downward: a benchmark that happens to give too small an MAE loses more coverage than an equally large overestimate gains. For n = 20 the formula gives 93.7 percent. A simulation of 200,000 benchmarks of 20 systems gives 93.8 percent.

To restore 95 percent, increase z by a small amount δ. The gain is F′(z)δ = 2g(z)δ, which must equal the loss:

δ = ½ z³ r², so δ/z = ½ z² r².

The factor k grows in the same proportion:

k ≈ 2.46 [1 + z²(π/2 − 1)/(2n)].

For n = 20 this is 2.59, and the simulation requires 2.60. The correction is small here and disappears as 1/n. These coverages are averages over possible benchmarks; the bar from one particular benchmark may cover more or less. The chance of missing the requirement is more sensitive. If the reported MAE of 0.25 eV lies 16.9 percent above or below its expected value, the chance in the example is about 3 or 9 percent, respectively, instead of 5.5 percent.

**When the new material is unlike the benchmark**

The size of the benchmark does not protect against a poor choice of systems. Suppose that the new material belongs to a class whose errors are still Gaussian with zero mean, but with 1.5 times the standard deviation found in the benchmark. The half-width 2.46 MAE is 1.96 s, which is now 1.96/1.5 standard deviations of the relevant class. The coverage drops to

erf(1.96/(1.5√2)) = 80.9 percent.

This loss is far larger than that from using 20 systems. Errors for similar interfaces can therefore give a better error bar for an oxide interface than a large set of unrelated molecules, provided that the similar set is not too small and that its errors do represent the new case.

**What the error bar means for leakage**

Take an HfO2 film of thickness d = 4.0 nm with a voltage V = 1.0 V across it. The field is uniform, F = V/d = 0.25 V/nm = 2.5 MV/cm. An electron at the silicon conduction-band edge meets the barrier U − qFx at depth x, where U is the offset and q the elementary charge. In the semiclassical (WKB) approximation its transmission is proportional to exp(−B), with

B = (2/ħ) ∫ √(2m(U − qFx)) dx.

The integral runs over the region where the barrier exceeds the electron's energy. Put y = U − qFx, so dx = −dy/(qF). The upper limit in x corresponds to y = U − qV if this is positive, and otherwise to y = 0, where the electron leaves the barrier inside the film. Calling this end value y₁,

B = [2√(2m)/(ħqF)] ∫ from y₁ to U of √y dy
= [4√(2m)/(3ħqF)] (U^(3/2) − y₁^(3/2)).

With a tunnelling mass of 0.15 electron masses, the predicted offset of 1.50 eV gives B = 15.70. At the lower end of the MAE bar, 1.25 eV, B = 13.47. At the lower end of the 95 percent bar, 0.886 eV, B = 8.82; there U < qV, so y₁ = 0. With film, voltage and mass held fixed, and with the slowly varying prefactor ignored, the transmission rises above its predicted value by

exp(15.70 − 13.47) ≈ 9

at the end of the MAE bar, and by

exp(15.70 − 8.82) ≈ 970

at the end of the 95 percent bar. In this estimate, an error bar too short by a factor of 2.46 in energy hides a further factor of about 100 in transmission. The neglected prefactor also depends on the offset, on the electrodes and on the energy of the incoming electron. It can change that factor, and the figure of 970, by about two, so only their rough size is meaningful. The figure of 970 depends on the mass as well, since B varies as √m: it is about 270 for 0.10 electron masses and about 2800 for 0.20.

**The model beside a real gate stack**

An offset near 1.5 eV is roughly typical of HfO2 on silicon, and a film of a few nanometres at about 1 V is in the range of gate dielectrics, though 4 nm is thick for advanced logic. Real stacks usually contain a thin silicon oxide layer between the silicon and the HfO2. It takes part of the voltage and adds its own barrier, so the leakage ratios above belong to the single-layer model. Traps can add further leakage paths. Neither effect is included.

The model also omits the attraction of the electron to its image charge, which lowers the barrier. For a single electrode treated as a perfect conductor, and an insulator of optical permittivity ε, the barrier is U − qFx − q²/(16πεx). Its derivative vanishes at x = √(q/(16πεF)), where the two lowering terms are equal. Their sum is

2qFx = q√(qF/(4πε)).

For an assumed relative permittivity of 4, the top lies at x = 0.60 nm and the lowering is 2 × 0.25 × 0.60 = 0.30 eV. This is comparable to the MAE. Silicon screens less completely than a perfect conductor, which makes the lowering smaller, and continuum electrostatics is itself rough at such a distance, so the figure is an estimate of size. The gate electrode forms images as well. Put into the exponent B, the image term moves the ratio of 970 to between about 800 and 1400, and the factor of about 100 to between about 70 and 135, depending on how the two electrodes are modelled. It does not alter the comparison with the requirement, which was set for the offset at zero field, but a requirement on the barrier in operation would have to include it. By contrast, warming from 298 to 358 K at an assumed drift of 0.3 meV/K moves the offset by 0.018 eV, which is small beside any of the error bars.

The benchmark's reference values have errors too. If they are measured or computed with an uncertainty comparable to the MAE, the reported errors mix the faults of the method with those of the references, and s no longer describes the method alone. The numerical output below lists the main values used here.

Table of computed values

```
GAUSSIAN ERRORS, ZERO MEAN
MAE / standard deviation: 0.7979
median |error| / standard deviation: 0.6745
coverage of +-MAE: 57.51 %
95% half-width / standard deviation: 1.9600
95% half-width / MAE: 2.4565
sampled coverage of +-MAE: 57.5 %
sampled coverage of +-k*MAE: 95.0 %
OTHER SHAPES
Laplace: coverage of +-MAE 63.2 %
Laplace: 95% half-width / MAE 2.996
uniform: coverage of +-MAE 50.0 %
uniform: 95% half-width / MAE 1.900
EXAMPLE: HfO2 ON SILICON, ROUGH INPUTS
predicted offset: 1.50 eV
benchmark MAE: 0.25 eV, from 20 systems
required offset: 1.00 eV
standard deviation: 0.313 eV
95% half-width: 0.614 eV = 614 meV
+-MAE interval: 1.250 to 1.750 eV
95% interval: 0.886 to 2.114 eV
chance of missing requirement: 5.53 %
misread standard deviation: 0.1276 eV
chance if MAE is misread as 95% bar: 0.0044 %
ratio of the two chances: 1248
SAME MAE, OTHER ASSUMPTIONS
Laplace: 95% half-width 0.749 eV
Laplace: chance of missing 6.77 %
assumed bias: +0.15 eV
biased: standard deviation 0.273 eV
biased: symmetric 95% half-width 0.607 eV
biased: chance of missing 10.00 %
bias removed: centre 1.35 eV
bias removed: 95% half-width 0.535 eV
finite set: relative scatter of MAE 16.9 %
finite set: coverage, formula 93.74 %
finite set: coverage, sampled 93.76 %
finite set: factor, formula 2.591
finite set: factor, sampled 2.597
scatter 1.5 times larger: coverage 80.9 %
TUNNELLING AND NEGLECTED EFFECTS
film 4.0 nm, bias voltage 1.0 V
field: 2.50 MV/cm
tunnelling mass: 0.15 electron masses
WKB exponent at predicted offset: 15.70
WKB exponent at MAE lower end: 13.47
WKB exponent at 95% lower end: 8.82
transmission gain at MAE lower end: 9.3
transmission gain at 95% lower end: 969
same gain, mass 0.10: 274
same gain, mass 0.20: 2806
optical relative permittivity: 4.0
image-force lowering: 0.300 eV
barrier top lies at: 0.60 nm
assumed thermal drift rate: 0.3 meV/K
drift from 298 K to 358 K: 0.018 eV
```
